# Damping and anisotropy from threshold currents

**Student:** I want the damping $\alpha$, the in-plane anisotropy field $H_k$ and the effective out-of-plane field $M_\text{eff}$ of the free layer in a Co/Cu/Co nanopillar. The pillar is an ellipse of 130 by 70 nm. Can threshold currents alone give all three? If the threshold is linear in the field, a line supplies two numbers.

**Lecturer:** It is linear, as we'll derive, so we need a third number: the frequency at which the oscillation sets in. The following data are made for this exercise and rounded as data are. The thresholds refer to zero temperature.

| Applied field $b=\mu_0H$ (mT) | Threshold current (mA) |
|---:|---:|
| 0 | 3.43 |
| 50 | 3.71 |
| 100 | 3.96 |
| 150 | 4.23 |
| 200 | 4.47 |

Each current has an independent Gaussian error with standard deviation 0.01 mA, rounding included. The onset frequency at the middle field is $f=$ 13.7 GHz, with an independent standard deviation of 0.1 GHz. The applied fields are taken as free of error.

**Student:** What else goes in besides the data?

**Lecturer:** Four assumed parameters of the model: a free-layer thickness of 3 nm, a magnetisation $M_s$ of 1400 kA/m, a spin-torque efficiency $\eta$ of 0.35 and a $g$ factor of 2.1. The elliptical area times the thickness gives the volume $V=$ 2.14 × 10⁴ nm³.

## The threshold

**Lecturer:** Let $\mathbf m$ be the unit magnetisation of a uniformly magnetised free layer. The easy axis is $x$ and the film normal is $z$. The fixed layer and the applied field both point along $+x$. With $b_k=\mu_0H_k$ and $b_M=\mu_0M_\text{eff}>0$, the energy is

$$\frac{E}{M_sV}=-b\,m_x+\frac{b_k}{2}(1-m_x^2)+\frac{b_M}{2}m_z^2 .$$

Its negative gradient is the effective field $\mathbf b_\text{eff}=(b+b_km_x,\,0,\,-b_Mm_z)$. The Landau–Lifshitz–Gilbert equation with Slonczewski's torque reads

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf b_\text{eff}+\alpha\,\mathbf m\times\dot{\mathbf m}+\gamma a\,\mathbf m\times(\mathbf m\times\hat{\mathbf x}),\qquad a=\frac{\hbar\eta I}{2eM_sV}.$$

Here $e>0$ and $\gamma=g\mu_B/\hbar$. Current counts as positive when it destabilises the parallel state. The model contains no field-like torque, no field from the current and no stray field from the fixed layer.

**Student:** Why may $\eta$ be a constant? It could depend on the angle between the layers.

**Lecturer:** Let it be a smooth function of $m_x$. Near the parallel state, $m_x=1-(m_y^2+m_z^2)/2+\dots$, so $\eta$ changes in second order. It multiplies a torque that is already of first order. The linear problem therefore contains the value of $\eta$ at parallel alignment.

Now set $A=b+b_k$ and $B=b+b_k+b_M$. To first order, and after solving for the time derivatives,

$$\frac{d}{dt}\begin{pmatrix}m_y\\m_z\end{pmatrix}=\frac{\gamma}{1+\alpha^2}\begin{pmatrix}a-\alpha A&-B-\alpha a\\A+\alpha a&a-\alpha B\end{pmatrix}\begin{pmatrix}m_y\\m_z\end{pmatrix}.$$

The trace and determinant of the full matrix are

$$\mathrm{tr}=\frac{\gamma\,[2a-\alpha(A+B)]}{1+\alpha^2},\qquad \det=\frac{\gamma^2(a^2+AB)}{1+\alpha^2}.$$

For $A,B>0$ the determinant is positive. Both eigenvalues then have negative real parts if and only if the trace is negative. Stability is lost at $a_c=\alpha(A+B)/2$, which means

$$I_c=\frac{2e}{\hbar}\frac{\alpha}{\eta}M_sV\left(b+b_k+\frac{b_M}{2}\right)
=\frac{2e}{\hbar}\frac{\alpha}{\eta}\mu_0M_sV\left(H+H_k+\frac{M_\text{eff}}{2}\right).$$

**Student:** But the magnetisation can reverse within the plane, where $m_z=0$ and $b_M$ costs no energy. Why does the current have to pay for $b_M/2$?

**Lecturer:** Because the threshold concerns the growth of a precession, and the precession has both components. On the diagonal, the torque supplies $a$ to each component, while damping removes $\alpha A$ from one and $\alpha B$ from the other. The trace adds these contributions, so the current has to match the mean of $A$ and $B$. That mean contains half of $b_M$.

## What the line gives

**Student:** Then I fit a line.

**Lecturer:** With five fields spaced by $d$, least squares gives the mean current and the slope

$$\bar I=\frac{1}{5}\sum_{j=1}^{5}I_j,\qquad S=\frac{2(I_5-I_1)+(I_4-I_2)}{10\,d}.$$

The fitted line passes through $\bar I$ at the middle field $\bar b=2d$. The data give $\bar I=$ 3.96 mA and $S=$ 5.20 mA/T.

**Student:** Does a line describe these points at all?

**Lecturer:** The squared residuals, divided by the variance of one current, sum to $\chi^2=$ 4.00. Five points minus two fitted numbers leave 3 degrees of freedom. For Gaussian errors, $\chi^2$ then has mean 3 and standard deviation $\sqrt6$. Our value lies within one standard deviation of the mean, so this test gives no reason to reject the line.

The model's slope is $S=(2e/\hbar)(\alpha/\eta)M_sV$. Hence

$$\alpha=\frac{\hbar\,\eta S}{2eM_sV}=\text{ }$$

0.0200.

**Student:** So the line has measured $\alpha$?

**Lecturer:** It has fixed $\alpha M_sV/\eta$. The assumed $\eta$, $M_s$ and thickness turn that combination into $\alpha$. Doubling both $\alpha$ and $\eta$ would leave every threshold current unchanged.

The line also gives the mean stiffness at the middle field,

$$s=\bar b+b_k+\frac{b_M}{2}=\frac{\bar I}{S}.$$

Its value is 762 mT. Subtracting $\bar b$ leaves $b_k+b_M/2=$ 662 mT. The line can't divide this sum between its two terms.

## What the frequency adds

**Student:** How does the frequency divide it? I would expect it to depend on the same stiffnesses.

**Lecturer:** It depends on their product, whereas the threshold depends on their sum. At threshold the trace vanishes, so the eigenvalues are $\pm i\omega$ with $\omega^2=\det$. Write $w=b_M/2$. Then $AB=s^2-w^2$ and $a_c=\alpha s$, which gives

$$\omega^2=\gamma^2\left(s^2-\frac{w^2}{1+\alpha^2}\right).$$

Express the frequency as a field, $F=2\pi f/\gamma=hf/(g\mu_B)$, which is 466 mT here. Solving for $w$ yields

$$w=\sqrt{(1+\alpha^2)(s^2-F^2)},\qquad b_M=2w,\qquad b_k=s-\bar b-w.$$

**Student:** A square root has two signs. Why the positive one?

**Lecturer:** The data fix $w^2$. The premise $b_M>0$, that tilting out of the plane costs energy, selects the positive root. The results are $\mu_0M_\text{eff}=$ 1200 mT and $\mu_0H_k=$ 59.2 mT. Both $A$ and $B$ are then positive at all five fields, as the stability argument required.

**Student:** If I put these values back into the matrix, I recover $\bar I$ and $f$. Does that confirm the model?

**Lecturer:** It confirms the algebra. Three parameters were obtained from the three numbers $\bar I$, $S$ and $f$, so agreement with those three is built in. The scatter about the line is a separate test, and it concerns linearity.

## How the errors carry through

**Student:** I distrust $b_k$. It is a small difference between large numbers, so shouldn't the error of $s$ swamp it?

**Lecturer:** Let's derive it. For a standard deviation $\sigma$ of each current,

$$\sigma_{\bar I}=\frac{\sigma}{\sqrt5},\qquad \sigma_S=\frac{\sigma}{\sqrt{10}\,d}.$$

The weights of the currents in $S$ sum to zero, while those in $\bar I$ are equal. The errors of $\bar I$ and $S$ are therefore uncorrelated. This is why a frequency taken at the middle field keeps the calculation short.

The relative errors are $r_I=\sigma_{\bar I}/\bar I=$ 0.113 %, $r_S=\sigma_S/S=$ 1.22 % and $r_f=\sigma_f/f=$ 0.730 %. With the assumed parameters held fixed, $\alpha$ is proportional to $S$. Differentiating $b_k$ with respect to the logarithms of $\bar I$, $S$ and $f$ gives

$$D_I=s-\frac{(1+\alpha^2)s^2}{w},\qquad D_S=-D_I-\frac{\alpha^2w}{1+\alpha^2},\qquad D_f=\frac{(1+\alpha^2)F^2}{w}.$$

To first order in the errors,

$$\sigma_{b_k}^2=(D_Ir_I)^2+(D_Sr_S)^2+(D_fr_f)^2 .$$

This gives $\sigma_{b_k}=$ 3.60 mT. The error of $s$ itself is $s\sqrt{r_I^2+r_S^2}=$ 9.30 mT, which is larger.

**Student:** How can the difference be known better than one of its terms?

**Lecturer:** The errors of the two terms are correlated. At fixed $F$ and $\alpha$, an increase $\delta s$ raises $w$ by $(1+\alpha^2)(s/w)\,\delta s$. So $b_k$ changes by $[1-(1+\alpha^2)s/w]\,\delta s$, and the bracket equals −0.265. Most of the error cancels.

For $b_M=2w$ there is no such cancellation. Since $w=s-\bar b-b_k$, its logarithmic derivatives are $s-D_I$, $-s-D_S$ and $-D_f$. Thus

$$\sigma_{b_M}=2\sqrt{[(s-D_I)r_I]^2+[(s+D_S)r_S]^2+(D_fr_f)^2},$$

which is 24.1 mT.

**Student:** And the assumed parameters? Suppose the layer is thicker than assumed by a factor of 1.1.

**Lecturer:** Then the inferred $\alpha$ falls by that factor. The anisotropy field depends on thickness through $1+\alpha^2$ and rises by 0.0208 mT, less than a hundredth of its random error. The $g$ factor matters more. Since $F\propto1/g$, assuming a $g$ that is one per cent too high lowers the inferred $b_k$ by 3.61 mT to first order.

## The inferred model

| Quantity | Value | Standard deviation from the data |
|---|---:|---:|
| $\alpha$ | 0.0200 | 2.43 × 10⁻⁴ |
| $\mu_0H_k$ (mT) | 59.2 | 3.60 |
| $\mu_0M_\text{eff}$ (mT) | 1200 | 24.1 |
| $I_{c0}$ at zero field (mA) | 3.44 | 0.00775 |

**Lecturer:** The last row is $I_{c0}=\bar I-2dS$. Its standard deviation is $\sigma\sqrt{1/5+4/10}$, because $\bar I$ and $S$ are uncorrelated.

**Student:** Could a perpendicular cell with the same energy barrier use less current?

**Lecturer:** In this model, yes, for equal $\alpha$ and $\eta$. Let the easy axis and the fixed layer be perpendicular to the film, with uniaxial anisotropy field $H_{k,\text{eff}}$ and no applied field. Both transverse stiffnesses equal $\mu_0H_{k,\text{eff}}$, and the barrier is $E_b=\mu_0M_sVH_{k,\text{eff}}/2$. The same trace condition gives

$$I_{c0}^{\perp}=\frac{2e}{\hbar}\frac{\alpha}{\eta}\mu_0M_sVH_{k,\text{eff}}=\frac{4e\alpha E_b}{\hbar\eta}.$$

For our in-plane cell, rotation within the plane gives $E_b=M_sVb_k/2=$ 5.54 eV. Its threshold exceeds that of the perpendicular cell with equal $E_b$ by the factor $1+M_\text{eff}/(2H_k)=$ 11.2. For the perpendicular cell the current would be 0.308 mA.